# The five d² term energies from 6j symbols and Racah parameters: test program

```python
"""
Result under test: the Coulomb energies of the five terms of d^2 are
    E(L) = sum_k f_k(L) F^k,  k = 0, 2, 4,
    f_k(L) = (-1)^L 25 (2 k 2; 0 0 0)^2 {2 2 L; 2 2 k},
and in Racah parameters
    1S = A+14B+7C, 3P = A+7B, 1D = A-3B+2C, 3F = A-8B, 1G = A+4B+2C,
so that E(3P) - E(3F) = 15 B.
Symbols: F^k = Slater integrals of one common d radial function R(r);
F_2 = F^2/49, F_4 = F^4/441; A = F^0-49F_4, B = F_2-5F_4, C = 35F_4.
Model orbital: R(r) proportional to r^2 exp(-zeta r).
"""
from fractions import Fraction
from math import factorial as fac, gamma, pi, sqrt

import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.special import lpmv
from sympy.physics.wigner import wigner_6j
from pyscf import gto

TERMS = ["1S", "3P", "1D", "3F", "1G"]      # list index equals L
RANKS = (0, 2, 4)

# ---------- angular factors from the 3j and 6j symbols, exact ----------
x = sp.symbols("x")


def three_j_squared(k):
    """(2 k 2; 0 0 0)^2 as half the integral of P_2 P_k P_2."""
    value = sp.integrate(sp.expand(sp.legendre(2, x)**2
                                   * sp.legendre(k, x)), (x, -1, 1)) / 2
    return Fraction(int(value.p), int(value.q))


def triangle_squared(j):
    """Squared triangle factor of the triad (2 2 j)."""
    return Fraction(fac(4 - j) * fac(j)**2, fac(5 + j))


def racah_sum(L, k):
    total = Fraction(0)
    for t in range(4 + max(L, k), min(8, 4 + L + k) + 1):
        total += Fraction((-1)**t * fac(t + 1),
                          fac(t - 4 - L)**2 * fac(t - 4 - k)**2
                          * fac(8 - t) * fac(4 + L + k - t)**2)
    return total


def six_j(L, k):
    return triangle_squared(L) * triangle_squared(k) * racah_sum(L, k)


tj2 = {k: three_j_squared(k) for k in RANKS}
f = {k: [(-1)**L * 25 * tj2[k] * six_j(L, k) for L in range(5)]
     for k in RANKS}

for L in range(5):
    for k in RANKS:
        library = wigner_6j(2, 2, L, 2, 2, k)
        assert sp.simplify(library - sp.Rational(
            six_j(L, k).numerator, six_j(L, k).denominator)) == 0
    assert six_j(L, 4) == Fraction(576, fac(5 + L) * fac(4 - L))
    X = Fraction(L * (L + 1) - 12, 2)
    assert f[2][L] == Fraction(2, 147) * (X**2 + X / 2 - 12)
trace = {k: sum((2*L + 1) * f[k][L] for L in range(5)) for k in RANKS}
swap_trace = {k: sum((-1)**L * (2*L + 1) * f[k][L] for L in range(5))
              for k in RANKS}
assert trace[2] == trace[4] == 0
assert swap_trace[2] == swap_trace[4] == Fraction(10, 7)

# ---------- same factors from spherical harmonics, no 3j or 6j ----------
nodes, weights = np.polynomial.legendre.leggauss(12)
phi = 2 * pi * np.arange(16) / 16
area = np.outer(weights, np.full(16, 2 * pi / 16))


def harmonic(l, m):
    a = abs(m)
    norm = sqrt((2*l + 1) / (4*pi) * fac(l - a) / fac(l + a))
    y = norm * np.outer(lpmv(a, l, nodes), np.exp(1j * a * phi))
    return y if m >= 0 else (-1)**a * y.conj()


m_values = np.arange(-2, 3)
d_harm = np.array([harmonic(2, int(m)) for m in m_values])


def tensor_matrix(k, q):
    c_kq = sqrt(4*pi / (2*k + 1)) * harmonic(k, q)
    return np.einsum("aij,ij,bij->ab", d_harm.conj(), c_kq * area, d_harm)


lz = np.diag(m_values.astype(float))
lplus = np.zeros((5, 5))
for i in range(4):
    lplus[i + 1, i] = sqrt(6 - m_values[i] * (m_values[i] + 1))
one = np.eye(5)
Lz = np.kron(lz, one) + np.kron(one, lz)
Lp = np.kron(lplus, one) + np.kron(one, lplus)
L2_values, L2_vectors = np.linalg.eigh(Lp.T @ Lp + Lz @ Lz + Lz)
for k in RANKS:
    scalar = sum((-1)**q * np.kron(tensor_matrix(k, q), tensor_matrix(k, -q))
                 for q in range(-k, k + 1))
    for L in range(5):
        V = L2_vectors[:, abs(L2_values - L * (L + 1)) < 1e-8]
        assert V.shape[1] == 2*L + 1
        assert np.allclose(scalar @ V, float(f[k][L]) * V, atol=1e-11)
gaunt_top = {k: tensor_matrix(k, 0)[4, 4].real for k in (2, 4)}
for k in (2, 4):
    assert abs(gaunt_top[k]**2 - float(f[k][4])) < 1e-12

# ---------- change to Racah parameters, exact ----------
a2 = [49 * v for v in f[2]]
a4 = [441 * v for v in f[4]]
F0s, F2s, F4s, As, Bs, Cs = sp.symbols("F0 F2 F4 A B C")
inverse = sp.solve([As - F0s + 49*F4s, Bs - F2s + 5*F4s, Cs - 35*F4s],
                   [F0s, F2s, F4s], dict=True)[0]
racah = []
for L in range(5):
    energy = sp.expand((F0s + int(a2[L]) * F2s
                        + int(a4[L]) * F4s).subs(inverse))
    racah.append([int(energy.coeff(s)) for s in (As, Bs, Cs)])
    assert sp.expand(energy - sum(c * s for c, s in
                                  zip(racah[L], (As, Bs, Cs)))) == 0
assert racah == [[1, 14, 7], [1, 7, 0], [1, -3, 2], [1, -8, 0], [1, 4, 2]]
assert (a2[1] - a2[3], a4[1] - a4[3]) == (15, 15 * (-5))

# ---------- Slater integrals of the model orbital ----------
zeta = 6.0                                           # 1/angstrom
coulomb = const.e / (4 * pi * const.epsilon_0) * 1e10     # eV angstrom
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e10  # angstrom


def slater_over_zeta(k):
    """F^k/zeta in atomic units for R ~ r^2 exp(-zeta r)."""
    n, p = 6 + k, 5 - k
    bracket = fac(p) - sum(Fraction(fac(p + j), fac(j) * 2**(p + j + 1))
                           for j in range(n + 1))
    return Fraction(4 * fac(n), fac(6)**2) * bracket


ratio = {k: slater_over_zeta(k) for k in RANKS}
F = {k: float(ratio[k]) * zeta * coulomb for k in RANKS}

s = np.linspace(0.0, 40.0, 20001)                    # zeta * r


def slater_grid(radial, k):
    density = (s * radial)**2
    density = density / trapezoid(density, s)
    inner = cumulative_trapezoid(density * s**k, s, initial=0.0)
    outer = np.zeros_like(s)
    outer[1:] = density[1:] * inner[1:] / s[1:]**(k + 1)
    return 2 * trapezoid(outer, s)


for k in RANKS:     # tolerance set by the trapezoid step
    assert abs(slater_grid(s**2 * np.exp(-s), k) / float(ratio[k]) - 1) < 1e-5
for shape in (1 - s/4, 1 - s/2 + s**2/20, 1 + 3*s, np.cos(s)):
    G = [slater_grid(s**2 * shape * np.exp(-s), k) for k in RANKS]
    assert G[1] > G[2] > 0 and G[1]/49 - 5*G[2]/441 > 0
    levels = [G[0] + float(f[2][L])*G[1] + float(f[4][L])*G[2]
              for L in range(5)]
    assert int(np.argmin(levels)) == 3

A = F[0] - F[4] / 9
B = F[2] / 49 - 5 * F[4] / 441
C = 35 * F[4] / 441
E = np.array([np.dot(row, (A, B, C)) for row in racah])
E_slater = np.array([sum(float(f[k][L]) * F[k] for k in RANKS)
                     for L in range(5)])
assert np.allclose(E, E_slater, atol=1e-10)

# ---------- term energies from true two-electron integrals ----------
# The orbital is expanded in Gaussians; 1/r12 is never split in multipoles.
# Closely spaced exponents keep the fit good at large r, where the d-shell
# weight r^6 magnifies any ripple of the expansion.
zeta_au = zeta * bohr
alpha = 0.015 * 1.6**np.arange(20)                   # units of zeta^2
target = s**2 * np.exp(-s)
target = target / sqrt(trapezoid((s * target)**2, s))
prims = np.array([sqrt(2 * (2*a)**3.5 / gamma(3.5)) * s**2 * np.exp(-a * s**2)
                  for a in alpha])
overlap = (2 * np.sqrt(np.outer(alpha, alpha))
           / np.add.outer(alpha, alpha))**3.5
projection = trapezoid(prims * target * s**2, s, axis=1)
coef = np.linalg.solve(overlap, projection)
coef = coef / sqrt(coef @ overlap @ coef)
misfit = abs(1 - coef @ projection)
assert misfit < 1e-8, misfit
shell = [2] + [[float(a * zeta_au**2), float(c)] for a, c in zip(alpha, coef)]
# The atom only carries the shell; its nucleus does not enter 1/r12.
mol = gto.M(atom="H 0 0 0", basis={"H": [shell]}, spin=1, verbose=0)
assert np.allclose(mol.intor("int1e_ovlp_sph"), np.eye(5), atol=1e-8)
eri = mol.intor("int2e_sph").reshape(5, 5, 5, 5) * hartree
pair = eri.transpose(0, 2, 1, 3)                     # <ij|1/r12|kl>
pair_values, pair_vectors = np.linalg.eigh(pair.reshape(25, 25))
swap = np.einsum("il,jk->ijkl", one, one).reshape(25, 25)
tol = 1e-3     # eV, allows for the finite Gaussian expansion
E_direct = np.zeros(5)
for L in range(5):
    chosen = abs(pair_values - E[L]) < tol
    assert chosen.sum() == 2*L + 1
    V = pair_vectors[:, chosen]
    assert np.allclose(swap @ V, (-1)**L * V, atol=1e-7)
    E_direct[L] = pair_values[chosen].mean()
gap_direct = E_direct[1] - E_direct[3]
assert abs(gap_direct - 15 * B) < tol

spin = np.eye(2)
g = np.einsum("ijkl,ac,bd->iajbkcld", pair, spin, spin).reshape((10,) * 4)
dets = [(p, q) for p in range(10) for q in range(p + 1, 10)]
H = np.array([[g[p, q, r, t] - g[p, q, t, r] for r, t in dets]
              for p, q in dets])
det_values = np.linalg.eigvalsh(H)
degeneracy = [(2*L + 1) * (1 if L % 2 == 0 else 3) for L in range(5)]
assert len(dets) == sum(degeneracy)
assert np.allclose(det_values, np.sort(np.repeat(E, degeneracy)),
                   rtol=0, atol=tol)

# ---------- output ----------
print("squared 3j (2 k 2;000), k=0,2,4:", *[tj2[k] for k in RANKS])
print("prefactor 25*(3j)^2, k=0,2,4:", *[25 * tj2[k] for k in RANKS])
print("triangle factor squared (2 2 L), L=0..4:",
      *[triangle_squared(L) for L in range(5)])
print("Racah sum for k=2, L=0..4:", *[racah_sum(L, 2) for L in range(5)])
for k in RANKS:
    print(f"6j {{2 2 L;2 2 {k}}}, L=0..4:", *[six_j(L, k) for L in range(5)])
for k in RANKS:
    print(f"f_{k}(L), L=0..4:", *f[k])
print("49 f_2(L), L=0..4:", *a2)
print("441 f_4(L), L=0..4:", *a4)
print("sum (2L+1) f_k, k=2,4:", trace[2], trace[4])
print("sum (-1)^L (2L+1) f_k, k=2,4:", swap_trace[2], swap_trace[4])
print(f"Gaunt c^2(22,22) = {gaunt_top[2]:.6f}, "
      f"c^4(22,22) = {gaunt_top[4]:.6f}")
for L in range(5):
    print(f"{TERMS[L]}: coefficients of A, B, C =", *racah[L],
          "; degeneracy =", degeneracy[L])
print(f"zeta = {zeta:.1f} 1/angstrom")
print(f"radius of maximum radial density 3/zeta = {3/zeta:.2f} angstrom")
print(f"e^2/(4 pi eps0) = {coulomb:.5f} eV angstrom")
for k in RANKS:
    print(f"F^{k}/zeta = {ratio[k]} (atomic units); F^{k} = {F[k]:.5f} eV")
print(f"F_2 = F^2/49 = {F[2]/49:.6f} eV")
print(f"F_4 = F^4/441 = {F[4]/441:.6f} eV")
print(f"A = {A:.5f} eV")
print(f"B = {B:.6f} eV")
print(f"C = {C:.6f} eV")
print(f"C/B = {C/B:.4f}")
print(f"Gaussian expansion: {len(alpha)} terms, 1 - overlap = {misfit:.1e}")
for L in range(5):
    print(f"E({TERMS[L]}) = {E[L]:.5f} eV; above 3F: {E[L]-E[3]:.5f} eV; "
          f"direct integrals: {E_direct[L]:.5f} eV")
print(f"15 B = {15*B:.5f} eV = {15*B/hartree:.6f} hartree")
print(f"3P - 3F from direct integrals = {gap_direct:.5f} eV")
print(f"largest deviation, 45 determinants = "
      f"{np.max(abs(det_values - np.sort(np.repeat(E, degeneracy)))):.1e} eV")
print("all tests passed")
```

Printed output:

```
squared 3j (2 k 2;000), k=0,2,4: 1/5 2/35 2/35
prefactor 25*(3j)^2, k=0,2,4: 5 10/7 10/7
triangle factor squared (2 2 L), L=0..4: 1/5 1/120 1/630 1/1120 1/630
Racah sum for k=2, L=0..4: 630 -7560 -17010 80640 22680
6j {2 2 L;2 2 0}, L=0..4: 1/5 -1/5 1/5 -1/5 1/5
6j {2 2 L;2 2 2}, L=0..4: 1/5 -1/10 -3/70 4/35 2/35
6j {2 2 L;2 2 4}, L=0..4: 1/5 2/15 2/35 1/70 1/630
f_0(L), L=0..4: 1 1 1 1 1
f_2(L), L=0..4: 2/7 1/7 -3/49 -8/49 4/49
f_4(L), L=0..4: 2/7 -4/21 4/49 -1/49 1/441
49 f_2(L), L=0..4: 14 7 -3 -8 4
441 f_4(L), L=0..4: 126 -84 36 -9 1
sum (2L+1) f_k, k=2,4: 0 0
sum (-1)^L (2L+1) f_k, k=2,4: 10/7 10/7
Gaunt c^2(22,22) = -0.285714, c^4(22,22) = 0.047619
1S: coefficients of A, B, C = 1 14 7 ; degeneracy = 1
3P: coefficients of A, B, C = 1 7 0 ; degeneracy = 9
1D: coefficients of A, B, C = 1 -3 2 ; degeneracy = 5
3F: coefficients of A, B, C = 1 -8 0 ; degeneracy = 21
1G: coefficients of A, B, C = 1 4 2 ; degeneracy = 9
zeta = 6.0 1/angstrom
radius of maximum radial density 3/zeta = 0.50 angstrom
e^2/(4 pi eps0) = 14.39965 eV angstrom
F^0/zeta = 793/3072 (atomic units); F^0 = 22.30258 eV
F^2/zeta = 2093/15360 (atomic units); F^2 = 11.77284 eV
F^4/zeta = 91/1024 (atomic units); F^4 = 7.67794 eV
F_2 = F^2/49 = 0.240262 eV
F_4 = F^4/441 = 0.017410 eV
A = 21.44947 eV
B = 0.153211 eV
C = 0.609360 eV
C/B = 3.9773
Gaussian expansion: 20 terms, 1 - overlap = 3.7e-12
E(1S) = 27.85994 eV; above 3F: 7.63615 eV; direct integrals: 27.85994 eV
E(3P) = 22.52195 eV; above 3F: 2.29816 eV; direct integrals: 22.52195 eV
E(1D) = 22.20856 eV; above 3F: 1.98477 eV; direct integrals: 22.20856 eV
E(3F) = 20.22379 eV; above 3F: 0.00000 eV; direct integrals: 20.22379 eV
E(1G) = 23.28103 eV; above 3F: 3.05725 eV; direct integrals: 23.28103 eV
15 B = 2.29816 eV = 0.084456 hartree
3P - 3F from direct integrals = 2.29816 eV
largest deviation, 45 determinants = 7.6e-10 eV
all tests passed
```
